# How an rf generator powers sheath ions without dc current: a numerical check

```python
"""Rf self-bias: who pays for the ions accelerated by the mean sheath voltage?

Result under test: with generator voltage V0*cos(theta), steady ion current Ii
and Boltzmann electrons of temperature T (volts), zero dc current gives
    mean sheath voltage  Vbar = Vf + T*ln(B0(V0/T))
    generator power      P    = Ii*V0*B1(V0/T)/B0(V0/T)
B0, B1: modified Bessel functions; Vf: floating sheath voltage.
The rest, Ii*Vbar - P, is thermal energy lost by the collected electrons.
Sheath voltage = plasma potential minus electrode potential.
SI units inside, engineering units in the output.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive

# Round model inputs, regime of an inductively coupled etcher with wafer bias
V0 = 200.0                 # generator amplitude, V
T = 3.0                    # electron temperature, V
freq = 13.56e6             # Hz
n_edge = 1e16              # sheath-edge density, m^-3
ion_mass = 40 * sc.atomic_mass
area = 0.03                # electrode area, m^2
C_block = 100e-9           # blocking capacitor, F
wall_ratio = 20.0          # grounded wall area / electrode area
pressure_mTorr = 5.0
gas_temperature = 300.0    # K
sigma_ion = 1e-18          # rough ion-neutral cross section, m^2
k_electron = 1e-13         # rough electron-neutral rate coefficient, m^3/s
gamma_se = 0.1             # rough secondary electron yield
bulk_length = 0.1          # m
bulk_density = n_edge / 0.6

e, me, eps0 = sc.e, sc.m_e, sc.epsilon_0
omega = 2 * math.pi * freq
period = 1 / freq
u_bohm = math.sqrt(e * T / ion_mass)
v_mean_e = math.sqrt(8 * e * T / (math.pi * me))
Ii = e * n_edge * u_bohm * area
sat = math.sqrt(ion_mass / (2 * math.pi * me))   # electron saturation / Ii
Vf = T * math.log(sat)
debye = math.sqrt(eps0 * T / (e * n_edge))


def child_thickness(voltage):
    return math.sqrt(2) / 3 * debye * (2 * voltage / T) ** 0.75


def vbar_formula(amp):
    a = amp / T
    return Vf + T * (a + math.log(ive(0, a)))


def power_formula(amp):
    a = amp / T
    return Ii * amp * ive(1, a) / ive(0, a)


# Test 1: retarded Maxwellian flux, by integration over velocity
# velocity unit sqrt(e*T/me); the barrier removes all v^2/2 < barrier/T
for barrier in (0.0, 4.0, 12.0):
    vmin = math.sqrt(2 * barrier / T)

    def maxwell(v):
        return math.exp(-v * v / 2) / math.sqrt(2 * math.pi)
    flux = quad(lambda v: v * maxwell(v), vmin, vmin + 12)[0]
    flux_SI = n_edge * math.sqrt(e * T / me) * flux
    current = e * flux_SI * area
    assert abs(current / (Ii * math.exp((Vf - barrier) / T)) - 1) < 1e-6

# Test 2: zero-current condition solved numerically on a phase grid
theta = 2 * math.pi * np.arange(4000) / 4000


def solve_sheath(amp, gamma=0.0):
    """Mean sheath voltage and electron current, from <Ie> = (1+gamma)*Ii."""
    def electron(vbar):
        return Ii * np.exp((Vf - vbar + amp * np.cos(theta)) / T)
    root = brentq(lambda v: math.log(electron(v).mean() / (Ii * (1 + gamma))),
                  amp - 50, amp + 50, xtol=1e-11)
    return root, electron(root)


for amp in (0.3, 20.0, V0):
    vb, ie = solve_sheath(amp)
    p_quad = (amp * np.cos(theta) * ie).mean()
    assert abs(vb - vbar_formula(amp)) < 1e-7
    assert abs(p_quad / power_formula(amp) - 1) < 1e-7
    climb = (ie * (vb - amp * np.cos(theta))).mean()
    assert abs(Ii * vb - p_quad - climb) < 1e-8 * Ii * vb

Vbar, Ie = solve_sheath(V0)
P = power_formula(V0)
P_climb = (Ie * (Vbar - V0 * np.cos(theta))).mean()
V_min = Vbar - V0
assert V_min > 0                      # needed for the Boltzmann law, not sufficient
vbar_large = V0 + Vf - T / 2 * math.log(2 * math.pi * V0 / T)
p_large = Ii * (V0 - T / 2)
assert abs(vbar_large - Vbar) < 0.02 and abs(p_large - P) < 0.02 * Ii
angle = np.angle(np.exp(1j * theta))
burst_rms = math.sqrt((Ie * angle ** 2).mean() / Ie.mean())
assert abs(burst_rms * math.sqrt(V0 / T) - 1) < 0.03

# Test 3: burst displaced by hand, power follows the cosine of the delay
delayed = {}
for degrees in (60, 90):
    shift = round(degrees / 360 * len(theta))
    moved = np.roll(Ie, shift)
    p_moved = (V0 * np.cos(theta) * moved).mean()
    climb = (moved * (Vbar - V0 * np.cos(theta))).mean()
    phi = theta[shift]
    assert abs(p_moved - P * math.cos(phi)) < 1e-6 * P
    delayed[degrees] = (p_moved, climb / Ii)


# Test 4: circuit in time, generator - capacitor - sheath - plasma - wall
def simulate(ratio, cap_scale, periods, vc, vp, steps=300, last=10):
    c_T = cap_scale * eps0 * area / child_thickness(T)
    c_wall = ratio * eps0 * area / child_thickness(Vf)
    dt = period / steps

    def rates(t, vc, vp):
        vg = V0 * math.cos(omega * t)
        dvg = -V0 * omega * math.sin(omega * t)
        va = vp - vg + vc
        ie = Ii * sat * math.exp(-max(va, 0.0) / T)
        c_sh = c_T * (max(va, T) / T) ** -0.75
        j_wall = ratio * Ii * (1 - sat * math.exp(-max(vp, 0.0) / T))
        i = (ie - Ii + c_sh * (j_wall / c_wall + dvg))
        i /= 1 + c_sh / c_wall + c_sh / C_block
        return i / C_block, (i - j_wall) / c_wall, i, ie, va, vg

    rows = []
    for k in range(periods * steps):
        t = k * dt
        r1 = rates(t, vc, vp)
        if k >= (periods - last) * steps:
            rows.append((r1[2], r1[3], r1[4], r1[5], vc, vp, omega * t))
        r2 = rates(t + dt / 2, vc + dt / 2 * r1[0], vp + dt / 2 * r1[1])
        r3 = rates(t + dt / 2, vc + dt / 2 * r2[0], vp + dt / 2 * r2[1])
        r4 = rates(t + dt, vc + dt * r3[0], vp + dt * r3[1])
        vc += dt / 6 * (r1[0] + 2 * r2[0] + 2 * r3[0] + r4[0])
        vp += dt / 6 * (r1[1] + 2 * r2[1] + 2 * r3[1] + r4[1])
    i, ie, va, vg, vcs, vps, th = np.array(rows).T
    return dict(power=(vg * i).mean(), mean_i=i.mean(), vbar=va.mean(),
                bias=(vg - vcs).mean(), rms=math.sqrt((i * i).mean()),
                cap_power=(vcs * i).mean(), vp_swing=np.ptp(vps),
                phase=math.degrees(np.angle((ie * np.exp(1j * th)).mean())))


bias = Vf - Vbar                       # dc electrode potential to ground
ideal = simulate(1e4, 1.0, 450, 0.0, Vf)
double = simulate(1e4, 2.0, 200, -bias, Vf)
real_wall = simulate(wall_ratio, 1.0, 250, -bias, Vf)
# tolerances: the finite capacitor takes some tenths of a percent of V0
assert abs(ideal["mean_i"]) < 1e-3 * Ii
assert abs(ideal["cap_power"]) < 5e-3 * P
assert abs(ideal["power"] / P - 1) < 0.01
assert abs(ideal["vbar"] / Vbar - 1) < 0.01
assert abs(ideal["bias"] / bias - 1) < 0.01
assert abs(ideal["phase"]) < 2
assert double["rms"] > 1.5 * ideal["rms"]
assert abs(double["power"] / P - 1) < 0.015
assert abs(real_wall["power"] / P - 1) < 0.05

# Test 5: ions followed through an oscillating sheath (uniform fixed charge)
V_max = Vbar + V0
depth = child_thickness(V_max)


def ion_gain(f, n_ions=400, steps=200):
    """Energy gain in eV for ions entering at evenly spaced rf phases."""
    start = 2 * math.pi * (np.arange(n_ions) + 0.5) / n_ions
    w, dt = 2 * math.pi * f, 1 / (f * steps)
    x, v = np.zeros(n_ions), np.full(n_ions, u_bohm)
    gain, arrival = np.full(n_ions, np.nan), np.full(n_ions, np.nan)

    def accel(x, t):
        vs = Vbar - V0 * np.cos(w * t + start)
        edge = depth * (1 - np.sqrt(vs / V_max))
        field = 2 * V_max / depth ** 2 * np.maximum(x - edge, 0)
        return e / ion_mass * field

    acc = accel(x, 0.0)
    for k in range(60000):
        x_new = x + v * dt + acc * dt * dt / 2
        acc_new = accel(x_new, (k + 1) * dt)
        v_new = v + (acc + acc_new) * dt / 2
        hit = (x < depth) & (x_new >= depth)
        if hit.any():
            part = (depth - x[hit]) / (x_new[hit] - x[hit])
            v2 = v[hit] ** 2 + part * (v_new[hit] ** 2 - v[hit] ** 2)
            gain[hit] = ion_mass * (v2 - u_bohm ** 2) / (2 * e)
            arrival[hit] = (k + part) * dt
        x, v, acc = x_new, v_new, acc_new
        if not np.isnan(gain).any():
            break
    assert not np.isnan(gain).any()
    return gain, arrival.mean()


gain, transit = ion_gain(freq)
gain_fast, _ = ion_gain(10 * freq)
assert abs(gain_fast.mean() / Vbar - 1) < 0.01
assert abs(gain.mean() / Vbar - 1) < 0.10

# Sizes of neglected effects
gas_density = pressure_mTorr * 1e-3 * sc.torr / (sc.k * gas_temperature)
ion_path = 1 / (gas_density * sigma_ion)
collided = 1 - math.exp(-depth / ion_path)
thin = depth * math.sqrt(V_min / V_max)
delay_deg = 360 * freq * thin / v_mean_e
R_bulk = (me * k_electron * gas_density * bulk_length
          / (e ** 2 * bulk_density * area))
P_bulk = R_bulk * ideal["rms"] ** 2
u_rms = ideal["rms"] / (e * n_edge * area)
P_edge = me * n_edge * v_mean_e * u_rms ** 2 * area
vb_se, ie_se = solve_sheath(V0, gamma_se)
P_se = (V0 * np.cos(theta) * ie_se).mean()

print(f"generator amplitude V0: {V0:.0f} V, frequency {freq/1e6:.2f} MHz")
print(f"rf period: {period*1e9:.1f} ns")
print(f"electron temperature: {T:.1f} eV, ion mass {ion_mass/sc.u:.0f} u")
print(f"sheath-edge density: {n_edge*1e-6:.1e} cm^-3")
print(f"electrode area: {area*1e4:.0f} cm2, capacitor {C_block*1e9:.0f} nF")
print(f"ion speed at sheath edge: {u_bohm/1e3:.2f} km/s")
print(f"ion current density: {Ii/area*0.1:.3f} mA/cm2")
print(f"ion current Ii: {Ii*1e3:.1f} mA")
print(f"electron saturation current / Ii: {sat:.1f}")
print(f"floating sheath voltage Vf: {Vf:.2f} V")
print(f"V0/T: {V0/T:.2f}")
print(f"mean sheath voltage Vbar: {Vbar:.2f} V (large V0: {vbar_large:.2f} V)")
print(f"least sheath voltage: {V_min:.2f} V, greatest {V_max:.1f} V")
print(f"dc self-bias of electrode to ground: {bias:.2f} V")
print(f"burst average of cos(theta): {P/(Ii*V0):.5f}")
print(f"burst rms half-width: {math.degrees(burst_rms):.2f} deg")
print(f"burst peak electron current / Ii: {Ie.max()/Ii:.1f}")
print(f"ion power Ii*Vbar: {Ii*Vbar:.3f} W")
print(f"generator power P: {P:.3f} W (large V0: {p_large:.3f} W)")
print(f"power from electron thermal energy: {P_climb:.3f} W")
print(f"per ion charge: generator {P/Ii:.2f} V, electrons {P_climb/Ii:.2f} V")
print(f"generator share of ion power: {100*P/(Ii*Vbar):.1f} %")
print(f"charge per burst: {Ii*period*1e9:.2f} nC")
print(f"energy via capacitor per period: {-bias*Ii*period*1e6:.3f} uJ")
for deg, (p_d, c_d) in delayed.items():
    print(f"burst moved about {deg} deg: P {p_d:.3f} W, electrons pay {c_d:.1f} V")
print("circuit in time, started with no bias, very large wall:")
print(f"  self-bias {ideal['bias']:.2f} V, Vbar {ideal['vbar']:.2f} V")
print(f"  generator power {ideal['power']:.3f} W")
print(f"  mean current / Ii: {ideal['mean_i']/Ii:.1e}")
print(f"  burst phase {ideal['phase']:.2f} deg, rms current "
      f"{ideal['rms']:.2f} A")
print(f"doubled sheath capacitance: P {double['power']:.3f} W, "
      f"rms {double['rms']:.2f} A")
print(f"wall {wall_ratio:.0f} x electrode: P {real_wall['power']:.3f} W, "
      f"Vbar {real_wall['vbar']:.2f} V")
print(f"  plasma potential swing, peak to peak: "
      f"{real_wall['vp_swing']:.2f} V")
print(f"greatest sheath thickness (estimate): {depth*1e3:.2f} mm")
print(f"mean ion transit time: {transit/period:.2f} rf periods")
print(f"mean ion energy gain: {gain.mean():.1f} eV, "
      f"range {gain.min():.0f} to {gain.max():.0f} eV")
print(f"  at ten times the frequency: {gain_fast.mean():.2f} eV, "
      f"range {gain_fast.min():.0f} to {gain_fast.max():.0f} eV")
print(f"electron crossing delay at crest: {delay_deg:.2f} deg")
print(f"pressure {pressure_mTorr:.0f} mTorr, gas {gas_temperature:.0f} K: "
      f"ion free path {ion_path*1e3:.1f} mm")
print(f"ions that collide in the sheath: {100*collided:.0f} %")
print(f"secondary yield {gamma_se:.1f}: P {P_se:.3f} W, Vbar {vb_se:.2f} V")
print(f"bulk resistance {R_bulk:.3f} ohm, its heat {P_bulk:.3f} W")
print(f"electron heating by moving sheath edge: {P_edge:.3f} W")
print("no test failed")
```

Printed output:

```
generator amplitude V0: 200 V, frequency 13.56 MHz
rf period: 73.7 ns
electron temperature: 3.0 eV, ion mass 40 u
sheath-edge density: 1.0e+10 cm^-3
electrode area: 300 cm2, capacitor 100 nF
ion speed at sheath edge: 2.69 km/s
ion current density: 0.431 mA/cm2
ion current Ii: 129.3 mA
electron saturation current / Ii: 107.7
floating sheath voltage Vf: 14.04 V
V0/T: 66.67
mean sheath voltage Vbar: 204.99 V (large V0: 204.98 V)
least sheath voltage: 4.99 V, greatest 405.0 V
dc self-bias of electrode to ground: -190.95 V
burst average of cos(theta): 0.99247
burst rms half-width: 7.04 deg
burst peak electron current / Ii: 20.4
ion power Ii*Vbar: 26.505 W
generator power P: 25.665 W (large V0: 25.666 W)
power from electron thermal energy: 0.840 W
per ion charge: generator 198.49 V, electrons 6.49 V
generator share of ion power: 96.8 %
charge per burst: 9.54 nC
energy via capacitor per period: 1.821 uJ
burst moved about 60 deg: P 12.821 W, electrons pay 105.8 V
burst moved about 90 deg: P -0.000 W, electrons pay 205.0 V
circuit in time, started with no bias, very large wall:
  self-bias -190.49 V, Vbar 204.53 V
  generator power 25.606 W
  mean current / Ii: 7.9e-06
  burst phase -0.06 deg, rms current 2.33 A
doubled sheath capacitance: P 25.552 W, rms 4.58 A
wall 20 x electrode: P 26.257 W, Vbar 202.13 V
  plasma potential swing, peak to peak: 3.85 V
greatest sheath thickness (estimate): 4.04 mm
mean ion transit time: 6.68 rf periods
mean ion energy gain: 205.7 eV, range 175 to 235 eV
  at ten times the frequency: 205.00 eV, range 202 to 208 eV
electron crossing delay at crest: 1.89 deg
pressure 5 mTorr, gas 300 K: ion free path 6.2 mm
ions that collide in the sheath: 48 %
secondary yield 0.1: P 28.231 W, Vbar 204.70 V
bulk resistance 0.114 ohm, its heat 0.621 W
electron heating by moving sheath edge: 0.746 W
no test failed
```
